# Factorization of one-body coupling coefficients into segment values by spin recoupling, part 1

(Sections cited here and not found follow in the second part.)

## Spin-coupled states and the recoupling of three spins

A molecule with stretched bonds, such as a chain of hydrogen atoms pulled apart, has many singly occupied orbitals whose electron spins can be arranged in many ways at nearly the same energy. The nonrelativistic Hamiltonian contains no spin operator, so its eigenstates can be chosen with definite total spin $S$, and a basis of spin eigenfunctions, called configuration state functions (CSFs), treats each $S$ separately. A single Slater determinant with several open shells is in general not such an eigenfunction, and a CSF is in general a sum of several determinants. The question is how to obtain matrix elements between CSFs without expanding them.

Take $n$ real orthonormal spatial orbitals $\phi_p$, the same for both spin directions, with creation operators $a^\dagger_{p\sigma}$, $\sigma=\alpha,\beta$, obeying $\{a_{p\sigma},a^\dagger_{q\tau}\}=\delta_{pq}\delta_{\sigma\tau}$. For fixed nuclei of charge $Z_Ae$ at $\mathbf R_A$ the integrals are

$$h_{pq}=\int\phi_p\Big(-\frac{\hbar^2}{2m_e}\nabla^2-\sum_A\frac{Z_Ae^2}{4\pi\varepsilon_0|\mathbf r-\mathbf R_A|}\Big)\phi_q\,d^3r,$$

$$(pq|rs)=\frac{e^2}{4\pi\varepsilon_0}\iint\frac{\phi_p(\mathbf r)\phi_q(\mathbf r)\phi_r(\mathbf r')\phi_s(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',$$

and the electronic Hamiltonian is $H=\sum h_{pq}a^\dagger_{p\sigma}a_{q\sigma}+\tfrac12\sum(pq|rs)\,a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}$, summed over all indices. Define the spin-summed excitation operators

$$E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}.$$

Anticommuting $a_{q\sigma}$ past $a^\dagger_{r\tau}$ and then past $a_{s\tau}$ gives two minus signs on the four-operator term,

$$a^\dagger_{p\sigma}a_{q\sigma}a^\dagger_{r\tau}a_{s\tau}=\delta_{qr}\delta_{\sigma\tau}\,a^\dagger_{p\sigma}a_{s\tau}+a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma},$$

and the spin sum turns the Hamiltonian into

$$H=\sum_{pq}h_{pq}E_{pq}+\tfrac12\sum_{pqrs}(pq|rs)\big(E_{pq}E_{rs}-\delta_{qr}E_{ps}\big).\tag{1}$$

The four-operator term is unchanged when the pairs $(p,q,\sigma)$ and $(r,s,\tau)$ are exchanged, because both the creators and the annihilators swap. It therefore cancels in the commutator, which leaves $[E_{pq},E_{rs}]=\delta_{qr}E_{ps}-\delta_{ps}E_{rq}$. These are the commutation relations of the generators of the unitary group $U(n)$, which gives the unitary group approach its name. All units and the dependence on the nuclear positions and the orbital shapes sit in the integrals. The dimensionless numbers $\langle\text{CSF}'|E_{pq}|\text{CSF}\rangle$, the one-body coupling coefficients, depend on the occupations and the spin coupling alone.

Spin operators are measured in units of $\hbar$. A multiplet of spin $j$ is a set of vectors $|jm\rangle$ with $S_z|jm\rangle=m|jm\rangle$ and $S_\pm|jm\rangle=\sqrt{(j\mp m)(j\pm m+1)}\,|j,m\pm1\rangle$. The one coupling needed is that of a spin $j$, as first partner, with a spin $\tfrac12$, as second partner. With $u=j+M+\tfrac12$ and $v=j-M+\tfrac12$, so that $u+v=2j+1$,

$$|j+\tfrac12,M\rangle=\sqrt{\tfrac{u}{2j+1}}\,|j,M-\tfrac12\rangle\alpha+\sqrt{\tfrac{v}{2j+1}}\,|j,M+\tfrac12\rangle\beta,\tag{2a}$$

$$|j-\tfrac12,M\rangle=-\sqrt{\tfrac{v}{2j+1}}\,|j,M-\tfrac12\rangle\alpha+\sqrt{\tfrac{u}{2j+1}}\,|j,M+\tfrac12\rangle\beta.\tag{2b}$$

To verify these, use $S_-|j,M-\tfrac12\rangle=\sqrt{(u-1)(v+1)}\,|j,M-\tfrac32\rangle$, $S_-|j,M+\tfrac12\rangle=\sqrt{uv}\,|j,M-\tfrac12\rangle$, $S_-\alpha=\beta$ and $S_-\beta=0$. Leaving out the common factor $1/\sqrt{2j+1}$, lowering (2a) gives

$$\sqrt{u(u-1)(v+1)}\,|j,M-\tfrac32\rangle\alpha+\sqrt u\,(1+v)\,|j,M-\tfrac12\rangle\beta,$$

which is $\sqrt{u(v+1)}$ times the same form with $u\to u-1$, $v\to v+1$, that is with $M\to M-1$. For $J=j+\tfrac12$ one has $(J+M)(J-M+1)=u(v+1)$, as a multiplet requires, and the top member ($v=0$) is $|jj\rangle\alpha$. Lowering (2b) gives

$$-\sqrt{v(u-1)(v+1)}\,|j,M-\tfrac32\rangle\alpha+\sqrt v\,(u-1)\,|j,M-\tfrac12\rangle\beta,$$

which is $\sqrt{v(u-1)}$ times the shifted form, and $(J+M)(J-M+1)=(u-1)v$ for $J=j-\tfrac12$. At each $M$ with $|M|\le j-\tfrac12$ the vector (2b) is orthogonal to (2a) and the two span the space of that $M$, so (2b) is the remaining multiplet. Its overall sign follows the Condon–Shortley convention: in the top member $M=j-\tfrac12$ the coefficient of $|jj\rangle\beta$ is positive. The coefficients in (2) are the Clebsch–Gordan coefficients $\langle jm\tfrac12\mu|JM\rangle$. At fixed $M$ with $|M|\le j-\tfrac12$ they form a real orthogonal $2\times2$ matrix. For $|M|=j+\tfrac12$ only (2a) exists, with a single coefficient 1.

Each orbital $k$ has four local states: empty, $\alpha$, $\beta$, and doubly occupied. They are created by $A_k^\dagger\in\{1,\ a^\dagger_{k\alpha},\ a^\dagger_{k\beta},\ a^\dagger_{k\alpha}a^\dagger_{k\beta}\}$ and written $|0\rangle,|\alpha\rangle,|\beta\rangle,|D\rangle$. The determinant $A_1^\dagger A_2^\dagger\cdots A_n^\dagger|\text{vac}\rangle$, with orbital 1 leftmost, is identified with the tensor product of its $n$ local states. This ordering is a phase convention and is kept throughout. Let $c^\dagger_{k\sigma}$ act on factor $k$ alone, by

$$c^\dagger_\sigma|0\rangle=|\sigma\rangle,\qquad c^\dagger_\alpha|\beta\rangle=|D\rangle,\qquad c^\dagger_\beta|\alpha\rangle=-|D\rangle,\tag{3}$$

and zero on the remaining states. The minus sign is that of $a^\dagger_\beta a^\dagger_\alpha=-a^\dagger_\alpha a^\dagger_\beta$. The adjoints give $c_\sigma|\mu\rangle=\delta_{\sigma\mu}|0\rangle$, $c_\alpha|D\rangle=|\beta\rangle$ and $c_\beta|D\rangle=-|\alpha\rangle$. Operators $c$ on different factors commute. To reach its place in the string, $a^\dagger_{k\sigma}$ must pass every creator of orbitals $1,\dots,k-1$, at the cost of one sign each. With $P_k=(-1)^{n_k}$ the parity of the occupation of orbital $k$,

$$a^\dagger_{k\sigma}=P_1\cdots P_{k-1}\,c^\dagger_{k\sigma},\qquad a_{k\sigma}=P_1\cdots P_{k-1}\,c_{k\sigma}.\tag{4}$$

This is the Jordan–Wigner representation. In $S_+=\sum_ka^\dagger_{k\alpha}a_{k\beta}$ the parity strings occur twice and cancel since $P_k^2=1$, so $S_+=\sum_kc^\dagger_{k\alpha}c_{k\beta}$, and likewise for $S_-$ and $S_z$. The spin is a sum of local spins. The states $|0\rangle$ and $|D\rangle$ are annihilated by all three local operators and have spin 0, and $|\alpha\rangle,|\beta\rangle$ form a spin $\tfrac12$.

A CSF is built by coupling the orbitals one after another. Let $S_k$ be the spin of the first $k$ orbitals, $S_0=0$, and $b_k=2S_k$. The step $d_k$ says what happens at level $k$: $d_k=0$ adds $|0\rangle$ and $d_k=3$ adds $|D\rangle$, both with $b_k=b_{k-1}$, while $d_k=1$ adds one electron with $b_k=b_{k-1}+1$ and $d_k=2$ adds one electron with $b_k=b_{k-1}-1\ge0$. Writing $|d_{\le k};M\rangle$ for the state of the first $k$ levels,

$$|d_{\le k};M\rangle=\sum_{m,\mu}\langle S_{k-1}m\tfrac12\mu|S_kM\rangle\,|d_{\le k-1};m\rangle|\mu\rangle\quad(d_k=1,2),\tag{5}$$

and $|d_{\le k};M\rangle=|d_{\le k-1};M\rangle|0\rangle$ or $|d_{\le k-1};M\rangle|D\rangle$ for $d_k=0,3$. By (2) each such set is a multiplet of the spin of the first $k$ levels. The phases fixed by (3) and (5) are called genealogical. The states are orthonormal and complete, by induction on $k$: if the states $|d_{\le k-1};m\rangle$ are an orthonormal basis for $k-1$ levels, their products with the four local states are one for $k$ levels, and (5) is an orthogonal transformation of those products. Coupling further levels mixes the projections $M$ within the multiplet $S_k$ and leaves $S_k$ and the electron number $N_k$ of the first $k$ levels sharp. The full CSF $|d;M\rangle$ is thus an eigenfunction of every $N_k$ and every $\mathbf S_k^2$, and the CSFs with $N_n=N$, $S_n=S$ and given $M$ span all states with those quantum numbers.

Two facts about multiplets carry the rest. The first concerns overlaps. Let $|\psi_{J'M'}\rangle$ and $|\varphi_{JM}\rangle$ both obey the multiplet relations, without $\varphi$ being normalized. Both are eigenvectors of the Hermitian operators $\mathbf S^2$ and $S_z$, so the overlap vanishes unless $J'=J$ and $M'=M$. Evaluate $\langle\psi_{JM}|S_+S_-|\varphi_{JM}\rangle$ in two ways. Acting to the right with both operators gives $(J+M)(J-M+1)\langle\psi_{JM}|\varphi_{JM}\rangle$. Acting with $S_+=S_-^\dagger$ to the left gives $(J+M)(J-M+1)\langle\psi_{J,M-1}|\varphi_{J,M-1}\rangle$. The factor is nonzero for $M>-J$, so the overlap does not depend on $M$. This is the overlap rule. The second fact concerns transfer. Suppose vectors $V_{m\mu\nu}$ in Fock space respond to $S_\pm,S_z$ as the product states $|jm\rangle|\mu\rangle|\nu\rangle$ of three abstract spins do. The linear map $|jm\rangle|\mu\rangle|\nu\rangle\mapsto V_{m\mu\nu}$ then commutes with the spin operators. It sends abstract multiplets to sets obeying the multiplet relations, and, being linear, it preserves every linear relation between coupled abstract states. This is the transfer rule.

Now take $p<q$. By (4), $a^\dagger_{p\sigma}a_{q\sigma}=P_1\cdots P_{p-1}c^\dagger_{p\sigma}P_1\cdots P_{q-1}c_{q\sigma}$. The parities below $p$ commute with $c^\dagger_{p\sigma}$ and square to one, so

$$E_{pq}=\sum_\sigma T^{(q-1)}_\sigma c_{q\sigma},\qquad T^{(k)}_\sigma=c^\dagger_{p\sigma}P_pP_{p+1}\cdots P_k,\qquad T^{(k)}_\sigma=T^{(k-1)}_\sigma P_k.\tag{6}$$

The factor $P_p$ stands to the right of $c^\dagger_{p\sigma}$ and reads the occupation of the ket. The operator $T^{(k)}_\sigma$, equal to $a^\dagger_{p\sigma}(-1)^{N_k}$, acts on the first $k$ levels, and it is the identity on levels below $p$. Levels $p$ to $q$ form the loop of the matrix element.

The pair $T_\alpha,T_\beta$ behaves as a spin $\tfrac12$. Parities commute with the spin operators, which conserve each $n_k$. From $[AB,C]=A\{B,C\}-\{A,C\}B$ one has $[c^\dagger_\alpha c_\beta,c^\dagger_\beta]=c^\dagger_\alpha$ and $[c^\dagger_\alpha c_\beta,c^\dagger_\alpha]=0$, so $[S_+,T_\beta]=T_\alpha$ and $[S_+,T_\alpha]=0$. In the same way $[S_-,T_\alpha]=T_\beta$, $[S_-,T_\beta]=0$ and $[S_z,T_\sigma]=\sigma T_\sigma$ with $\sigma=\pm\tfrac12$. Hence $S_\pm T_\sigma|SM\rangle=T_\sigma S_\pm|SM\rangle+[S_\pm,T_\sigma]|SM\rangle$, which is how $S_\pm$ acts on the product $|SM\rangle|\sigma\rangle$. Primes mark the bra from here on. By the transfer rule the coupled vectors $\sum\langle S_kM\tfrac12\sigma|JM'\rangle T_\sigma|d_{\le k};M\rangle$ obey the multiplet relations for $J=S_k\pm\tfrac12$, and by the overlap rule the number

$$\rho_k=\langle d'_{\le k};M'|\sum_{M\sigma}\langle S_kM\tfrac12\sigma|S'_kM'\rangle\,T^{(k)}_\sigma|d_{\le k};M\rangle\tag{7}$$

does not depend on $M'$, while the vector coupled to the other $J$ is orthogonal to the bra. Inverting the orthogonal coupling matrix gives $\langle d'_{\le k};M'|T^{(k)}_\sigma|d_{\le k};M\rangle=\langle S_kM\tfrac12\sigma|S'_kM'\rangle\,\rho_k$, the Wigner–Eckart theorem with a Clebsch–Gordan normalization of the reduced element $\rho_k$. It can be nonzero only when

$$\delta_k\equiv b'_k-b_k=\pm1,\qquad p\le k<q .$$

The levels outside the loop follow at once. Below $p$ the operator is the identity, so orthonormality of the states on $p-1$ levels forces $d'_k=d_k$ for $k<p$, with factor 1. Above $q$, note first that $E_{pq}$ commutes with the spin. With $a^\dagger_{i}a_{j}$ commutators as above, $[S_+,E_{pq}]=a^\dagger_{p\alpha}a_{q\beta}-a^\dagger_{p\alpha}a_{q\beta}=0$, the first term from raising the creator in $a^\dagger_{p\beta}a_{q\beta}$ and the second from $[a^\dagger_{q\alpha}a_{q\beta},a_{q\alpha}]=-a_{q\beta}$. The same holds for $S_-$ and $S_z$. So $E_{pq}|d_{\le q};M\rangle$ is a multiplet of spin $S_q$, and the overlap rule gives $S'_q=S_q$ and an $M$-independent value $e$. Add level $q+1$, where $E_{pq}$ is the identity. The local overlap forces equal occupations. For an empty or full orbital the value stays $e$. For a singly occupied orbital (5) gives $e\sum_{m\mu}\langle S_qm\tfrac12\mu|S'_{q+1}M'\rangle\langle S_qm\tfrac12\mu|S_{q+1}M\rangle=e\,\delta_{S'_{q+1}S_{q+1}}\delta_{M'M}$. Induction up to $n$ gives $d'_k=d_k$ for $k>q$ and $\langle d';M|E_{pq}|d;M\rangle=e$ for every $M$.

Inside the loop three spins meet at each level: the ket spin $j$ of the levels below, the spin $\tfrac12$ carried by $T$, and the spin of the orbital. All that is needed about them comes from the abstract space $j\otimes\tfrac12\otimes\tfrac12$, with the two spins $\tfrac12$ in slots called 2 and 3. Let $|(j2)a,3;J\rangle$ be the state in which $j$ is coupled with slot 2 to $a$ and $a$ with slot 3 to $J$, and let $|(j3)c,2;J\rangle$ be the state coupled in the other order. The second is obtained from $|(j2)c,3;J\rangle$ by the operator $\Pi$ that exchanges the contents of the slots. The states $|(j2)a,3;J\rangle$ are an orthonormal basis, so

$$|(j3)c,2;J\rangle=\sum_aX^J_{ac}\,|(j2)a,3;J\rangle,\qquad X^J_{ac}=\langle(j2)a,3;J|\Pi|(j2)c,3;J\rangle,\tag{8}$$

where $X$ is independent of $M$ by the overlap rule.

For $J=j\pm1$ there is one state, with $a=c=j\pm\tfrac12$. The antisymmetric combination $\alpha\beta-\beta\alpha$ of the slots has spin 0, so its products with $|jm\rangle$ all have $J=j$. A state with $J\neq j$ is orthogonal to them, lies in the symmetric subspace, and has $X=+1$.

For $J=j$ there are two states $|\pm\rangle$ with $a=j\pm\tfrac12$, the state $|-\rangle$ being absent for $j=0$. Choose $M=j$ and put $x=2j+1$. In a product such as $\alpha\beta$ the first letter is slot 2. For $|+\rangle$ apply (2b) with first partner $j+\tfrac12$, where $u=x$, $v=1$ and the denominator is $x+1$:

$$|+\rangle=-\sqrt{\tfrac1{x+1}}\,|j+\tfrac12,j-\tfrac12\rangle\alpha+\sqrt{\tfrac{x}{x+1}}\,|j+\tfrac12,j+\tfrac12\rangle\beta .$$

By (2a), $|j+\tfrac12,j+\tfrac12\rangle=|jj\rangle\alpha$, and with $u=x-1$, $v=1$, $|j+\tfrac12,j-\tfrac12\rangle=\sqrt{(x-1)/x}\,|j,j-1\rangle\alpha+\sqrt{1/x}\,|jj\rangle\beta$. Therefore

$$|+\rangle=\sqrt{\tfrac{x}{x+1}}\,|jj\rangle\alpha\beta-\sqrt{\tfrac1{x(x+1)}}\,|jj\rangle\beta\alpha-\sqrt{\tfrac{x-1}{x(x+1)}}\,|j,j-1\rangle\alpha\alpha.\tag{9a}$$

For $|-\rangle$ the top member of the coupling $(j-\tfrac12)+\tfrac12$ is $|j-\tfrac12,j-\tfrac12\rangle\alpha$, and (2b) with $u=x-1$, $v=1$ gives

$$|-\rangle=\sqrt{\tfrac{x-1}{x}}\,|jj\rangle\beta\alpha-\sqrt{\tfrac1x}\,|j,j-1\rangle\alpha\alpha.\tag{9b}$$

The exchange $\Pi$ swaps $\alpha\beta$ with $\beta\alpha$ and keeps $\alpha\alpha$. In $X_{++}$ the product of the first two coefficients of (9a), equal to $-1/(x+1)$, occurs twice:

$$X_{++}=-\frac2{x+1}+\frac{x-1}{x(x+1)}=\frac{-2x+x-1}{x(x+1)}=-\frac1x .$$

In $X_{--}$ the term $\beta\alpha$ is sent to $\alpha\beta$, which (9b) does not contain, so $X_{--}=1/x$. In the mixed element the $\beta\alpha$ term of (9b) meets the $\alpha\beta$ term of (9a), and the $\alpha\alpha$ terms meet each other:

$$X_{+-}=\sqrt{\tfrac{x-1}{x+1}}+\frac1x\sqrt{\tfrac{x-1}{x+1}}=\frac{x+1}{x}\sqrt{\tfrac{x-1}{x+1}}=\frac{\sqrt{x^2-1}}{x},$$

and $X_{-+}=X_{+-}$ because $\Pi$ is real and symmetric. For $j>0$ the matrix has zero trace and its square is the identity, so its eigenvalues are $+1$ and $-1$, one triplet and one singlet pair state. For $j=0$ only $X_{++}=-1$ remains, the singlet. In the language of Racah algebra these numbers are $(-1)^{1+a+c}\sqrt{(2a+1)(2c+1)}$ times the $6j$ symbol with upper row $\tfrac12,j,a$ and lower row $\tfrac12,J,c$. That form is not used below, and the numerical check confirms it.

One more pair of numbers is needed. Let $|s\rangle=|jj\rangle(\alpha\beta-\beta\alpha)$, an unnormalized state with $J=M=j$. Its overlap with a state is the coefficient of $|jj\rangle\alpha\beta$ minus that of $|jj\rangle\beta\alpha$:

$$y_+=\langle+|s\rangle=\frac{x+1}{\sqrt{x(x+1)}}=\sqrt{\frac{x+1}{x}},\qquad y_-=\langle-|s\rangle=-\sqrt{\frac{x-1}{x}}.\tag{10}$$

The squares add to 2, the norm squared of $|s\rangle$, in accord with $|s\rangle=y_+|+\rangle+y_-|-\rangle$.

The matrix element of $E_{pq}$ has been confined to the loop of levels $p$ to $q$, and the recoupling coefficients $X$ and the overlaps $y_\pm$ needed inside it have been found. What remains is to turn them into a factor for each level of the loop and to test the resulting product.
